## A. Premises and conventions

The molecule is linear, with its nuclei fixed on the $z$ axis. Orbital and spin angular momenta are given in units of $\hbar$, so every spin-orbit parameter is an energy. Division by $hc$ converts it to a wavenumber. The derivation rests on four premises.

1. The spin-free Hamiltonian has a term $^{2S+1}\Lambda$ with $\Lambda\ge 1$ and $S\ge\tfrac12$. Its states are $\lvert \pm\Lambda,S,\Sigma\rangle$, where $\pm\Lambda$ is the eigenvalue of $L_z$ and $\Sigma$ that of $S_z$. Spin-orbit coupling is treated to first order within this term.
2. The coupling is an effective one-electron operator,
$$H_{\rm SO}=\sum_i\sum_K \xi_K(r_{iK})\,\mathbf l_{iK}\cdot\mathbf s_i ,$$
where $K$ runs over the nuclei, $r_{iK}$ is the distance of electron $i$ from nucleus $K$, and $\mathbf l_{iK}$ is its orbital angular momentum about that nucleus. The spherical function $\xi_K$ includes the screening by the other electrons.
3. The component of the term with $M_L=\Lambda$ and $\Sigma=S$ is a single Slater determinant of orthonormal orbitals.
4. The orbitals $\pi_+$ and $\pi_-$ have $l_z$ eigenvalues $\lambda=+1$ and $\lambda=-1$ and are mirror images of each other. A $\sigma$ orbital has $\lambda=0$. The spin functions $\alpha$ and $\beta$ have $s_z$ eigenvalues $\sigma=+\tfrac12$ and $\sigma=-\tfrac12$.

The constant $A$ is defined by the first-order energy
$$E_{\rm SO}=A\,\Lambda\,\Sigma ,$$
written for the component with $M_L=+\Lambda$. For $M_L=-\Lambda$ the sign of the orbital factor is reversed.

## B. Reduction to the axial part

The scalar product is split into axial and transverse parts:
$$\mathbf l_{iK}\cdot\mathbf s_i=l_{iK,z}s_{iz}+\tfrac12\left(l_{iK,+}s_{i-}+l_{iK,-}s_{i+}\right).$$

A rotation about the molecular axis leaves each $r_{iK}$ unchanged. Therefore
$$[L_z,\ \xi_K(r_{iK})\,l_{iK,\pm}]=\pm\,\xi_K(r_{iK})\,l_{iK,\pm},$$
and the transverse part changes $M_L$ by $\pm1$. Two states of the term differ in $M_L$ by $0$ or by $\pm2\Lambda$, and neither equals $\pm1$. The transverse part thus has no matrix elements within the term.

Every nucleus has $x=y=0$, so in the axial part
$$l_{iK,z}=(x_ip_{iy}-y_ip_{ix})/\hbar=l_{iz}$$
is the same for all $K$. What remains is
$$V=\sum_i g(\mathbf r_i)\,l_{iz}s_{iz},\qquad g(\mathbf r_i)=\sum_K\xi_K(r_{iK}).$$

For an orbital $\varphi$ the one-electron parameter is defined as
$$a_\varphi=\langle\varphi\lvert g\rvert\varphi\rangle .$$
The orbitals $\pi_+$ and $\pi_-$ have equal densities on mirror-related points, and $g$ is axially symmetric. They therefore share one value $a_\pi$. Within a $\pi$ shell, $V$ acts as $\sum_i a_i\,l_{iz}s_{iz}$, which is the axial part of the familiar form $\sum_i a_i\,\mathbf l_i\cdot\mathbf s_i$.

## C. Why the energy is proportional to $\Lambda\Sigma$

The operator $V$ commutes with $L_z$, so it does not connect $M_L=+\Lambda$ with $M_L=-\Lambda$. Each $s_{iz}$ is the $q=0$ component of a rank-one tensor with respect to the total spin, and so is $V$. The Wigner–Eckart theorem then gives, at fixed $M_L$ and $S$,
$$\langle M_L,S,\Sigma'\lvert V\rvert M_L,S,\Sigma\rangle=\delta_{\Sigma'\Sigma}\,C(M_L)\,\Sigma ,$$
with a factor $C(M_L)$ independent of $\Sigma$.

A reflection of the spatial coordinates alone, in a plane that contains the axis, commutes with the spin-free Hamiltonian. It maps $M_L$ to $-M_L$, changes the sign of every $l_{iz}$, and leaves $g$ and the spins unchanged. Hence $C(-\Lambda)=-C(\Lambda)$. Setting $C(\Lambda)=A\Lambda$ reproduces the definition of $A$. One diagonal element with $\Sigma\neq0$ therefore fixes $A$ for the whole term.

## D. Formula for a single determinant

Let $D$ be the determinant with $M_L=\Lambda$ in which every singly occupied spatial orbital carries spin $\alpha$. The operator $S_+$ can change a $\beta$ spin to $\alpha$ in doubly occupied orbitals alone, and this would place two $\alpha$ electrons in one orbital. Thus $S_+D=0$. The identity
$$\mathbf S^2=S_-S_++S_z(S_z+1)$$
then shows that $D$ has $S=M_S$, which is the component with $\Sigma=S$.

By the Slater–Condon rule, the expectation value of a one-electron operator in a determinant is the sum of its diagonal elements over the occupied spin orbitals:
$$\langle D\lvert V\rvert D\rangle=\sum_{k\in D}a_k\lambda_k\sigma_k .$$
Equating this to $A\Lambda S$ gives the working formula
$$\boxed{A=\frac{1}{\Lambda S}\sum_{k\in D}a_k\lambda_k\sigma_k}$$

Two kinds of electron drop out of the sum. A $\sigma$ electron has $\lambda=0$. A doubly occupied orbital contributes $a_k\lambda_k(\tfrac12-\tfrac12)=0$.

## E. The five configurations

Write $a$ for $a_\pi$, and $a'$ for the parameter of a second shell $\pi'$.

**$\pi^1$, $^2\Pi$.** The determinant contains $\pi_+\alpha$, with $\Lambda=1$ and $S=\tfrac12$. The sum is $a/2$, so $A=a$.

**$\pi^3$, $^2\Pi$.** The occupied spin orbitals are $\pi_+\alpha$, $\pi_+\beta$ and $\pi_-\alpha$. They give $\Lambda=1+1-1=1$ and $S=\tfrac12$. The sum is
$$a\left(\tfrac12-\tfrac12-\tfrac12\right)=-\tfrac a2 ,$$
so $A=-a$. The sign comes from the unpaired electron, which has spin $\alpha$ but occupies $\pi_-$ while the total $M_L$ is $+1$.

**$\sigma\pi$, $^3\Pi$.** The occupied spin orbitals are $\sigma\alpha$ and $\pi_+\alpha$, with $\Lambda=1$ and $S=1$. The sum is again $a/2$, but it is divided by $\Lambda S=1$, so $A=a/2$.

**$\sigma\pi^3$, $^3\Pi$.** Adding $\sigma\alpha$ to the $\pi^3$ determinant leaves the sum at $-a/2$ and raises $S$ to 1. Hence $A=-a/2$.

**$\pi^3\pi'^2$, $^4\Pi$.** The shell $\pi^3$ holds one doubly occupied orbital and one single electron. For $M_S=\tfrac32$ the two $\pi'$ electrons must both have spin $\alpha$, so they occupy $\pi'_+$ and $\pi'_-$. With $M_L=1$ this leaves one determinant, which contains $\pi_+\alpha$, $\pi_+\beta$, $\pi_-\alpha$, $\pi'_+\alpha$ and $\pi'_-\alpha$. The sum is
$$-\tfrac a2+a'\left(\tfrac12-\tfrac12\right)=-\tfrac a2 .$$
Division by $\Lambda S=\tfrac32$ gives $A=-a/3$, where $a$ belongs to the shell with three electrons.

| Configuration | Term | $\Lambda S$ | $\sum a_k\lambda_k\sigma_k$ | $A$ |
|---|---|---|---|---|
| $\pi^1$ | $^2\Pi$ | $1/2$ | $a/2$ | $a$ |
| $\pi^3$ | $^2\Pi$ | $1/2$ | $-a/2$ | $-a$ |
| $\sigma\pi$ | $^3\Pi$ | $1$ | $a/2$ | $a/2$ |
| $\sigma\pi^3$ | $^3\Pi$ | $1$ | $-a/2$ | $-a/2$ |
| $\pi^3\pi'^2$ | $^4\Pi$ | $3/2$ | $-a/2$ | $-a/3$ |

The quartet also allows a check at $\Sigma=\tfrac12$. Applying $S_-$ to the determinant and normalising gives the symmetric spin function
$$\frac{1}{\sqrt3}\left(\alpha\alpha\beta+\alpha\beta\alpha+\beta\alpha\alpha\right)$$
for the singly occupied orbitals $\pi_-$, $\pi'_+$ and $\pi'_-$. Each of them has $\langle s_z\rangle=\tfrac16$. The energy is
$$-\tfrac a6+\tfrac{a'}6-\tfrac{a'}6=-\tfrac a6=\left(-\tfrac a3\right)(1)\left(\tfrac12\right),$$
in agreement with $A\Lambda\Sigma$.

Between $\Sigma=-S$ and $\Sigma=S$ at $M_L=\Lambda$, the multiplet spans $2S\Lambda\lvert A\rvert$. For all five terms this equals $\lvert a\rvert$. The factors $\tfrac12$ and $\tfrac13$ in $A$ thus express the division of one total width into $2S$ equal intervals.

## F. The molecular parameter from atomic parameters

Let the $\pi$ orbitals be combinations of normalised atomic $p$ functions,
$$\pi_\pm=\sum_K c_K\,p_{K,\pm1},$$
with real coefficients. As a further premise, overlaps between functions on different nuclei are set to zero, and so is every matrix element of $\xi_K$ that involves a function on another nucleus. Normalisation then reads $\sum_K c_K^2=1$, and
$$a_\pi=\sum_K c_K^2\,\zeta_K,\qquad \zeta_K=\int_0^\infty \xi_K(r)\,R_K(r)^2\,r^2\,dr .$$
Here $R_K$ is the radial function of $p_K$, and $c_K^2$ is the population on nucleus $K$ of one electron in the orbital. Under these premises $a_\pi$ is the population-weighted sum of the atomic constants $\zeta_K(np)$.

The convention for $\zeta$ can be read from a single $p$ electron in a free atom, where
$$\zeta\,\mathbf l\cdot\mathbf s=\tfrac{\zeta}{2}\left[j(j+1)-2-\tfrac34\right].$$
The levels lie at $\zeta/2$ for $j=\tfrac32$ and at $-\zeta$ for $j=\tfrac12$, an interval of $3\zeta/2$. A $\pi^1$ molecule with the electron wholly on that atom has the interval $A=\zeta$, which is two thirds of the atomic one. The difference arises because the transverse part of $\mathbf l\cdot\mathbf s$ acts within the $p$ shell of the atom but not within the $\pi$ pair.

## G. Numerical illustration: model CH, SiH and GeH in X $^2\Pi$

Each hydride XH is modelled with closed $\sigma$ shells and one $\pi$ electron. The valence basis consists of $1s$ on hydrogen and $ns$, $np$ on X. The hydrogen function has $\lambda=0$ and cannot enter a $\pi$ orbital. Hence $c_{\rm X}^2=1$, $a_\pi=\zeta_{\rm X}(np)$, and the $\pi^1$ result gives
$$A=\zeta_{\rm X}(np).$$

The atomic constants are assumed parameters of the model: 30 cm$^{-1}$ for carbon, 150 cm$^{-1}$ for silicon and 900 cm$^{-1}$ for germanium. The results below are accordingly those of the model.

With $\Omega=\Lambda+\Sigma$ for $M_L=+1$, the level $^2\Pi_{3/2}$ lies at $+A/2$ and $^2\Pi_{1/2}$ at $-A/2$. Since $A>0$, $^2\Pi_{1/2}$ is the lower level. Each level comprises two states, one for each sign of $M_L$. If rotation is left out, the fraction of molecules in $^2\Pi_{3/2}$ in thermal equilibrium at temperature $T$ is
$$f_{3/2}=\frac{1}{1+\exp(hcA/k_{\rm B}T)},$$
with $A$ now expressed as a wavenumber. The temperature is set to 400 K.

| Model | $A$ / cm$^{-1}$ | $^2\Pi_{1/2}$ / cm$^{-1}$ | $^2\Pi_{3/2}$ / cm$^{-1}$ | $f_{3/2}$ |
|---|---|---|---|---|
| CH | 30 | −15 | 15 | 0.473 |
| SiH | 150 | −75 | 75 | 0.368 |
| GeH | 900 | −450 | 450 | 0.0378 |

The thermal energy corresponds to $k_{\rm B}T/hc=$ 278 cm$^{-1}$. The splitting is below this value in the CH and SiH models and above it in the GeH model, so the upper component is depleted most strongly in GeH.